# Small-Angle Scattering by a Repulsive Yukawa Potential: verification in Python

```python
"""Small-angle classical scattering by V(r) = A exp(-r/a)/r, A > 0.

Result under test (centre-of-mass angle, radians):
    theta = eps*K1(beta) - eps**2*K1(2*beta) + O(eps**3),
    eps = A/(a*E), beta = b/a,
where E is the centre-of-mass energy and b the impact parameter.
The first term is the impulse approximation. Lengths are in nm and energies
in eV unless a name says otherwise. Example: Ar ion passing a Si atom, with
A and a matched to the ZBL universal potential at r = b.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import k0, k1


def orbit_angle(v_over_e, b, nodes=200):
    """Exact deflection from energy and angular momentum conservation."""
    def radial(r):
        return 1 - v_over_e(r) - (b / r)**2
    high = 2 * b
    while radial(high) <= 0:
        high *= 2
    r_min = brentq(radial, b, high, xtol=1e-16 * b, rtol=1e-15)
    x, w = np.polynomial.legendre.leggauss(nodes)
    phi = np.pi / 4 * (x + 1)
    f = np.cos(phi) / np.sqrt(radial(r_min / np.sin(phi)))
    return np.pi - 2 * b / r_min * np.pi / 4 * np.sum(w * f), r_min


# --- Orbit integral checked on the Coulomb potential (Rutherford angle)
for strength in (0.1, 1.0, 5.0):
    found = orbit_angle(lambda r: strength / r, 1.0)[0]
    assert abs(found - 2 * np.arctan(strength / 2)) < 1e-8

# --- Remainder after two terms must shrink as the third power of eps
orders = []
for beta in (1.5, 3.0):
    rest = []
    for first in (0.04, 0.02):
        eps = first / k1(beta)
        exact = orbit_angle(lambda r: eps * np.exp(-r) / r, beta)[0]
        rest.append(exact - eps * k1(beta) + eps**2 * k1(2 * beta))
    orders.append(np.log2(rest[0] / rest[1]))
    assert abs(orders[-1] - 3) < 0.1


# --- Transformed exact integral, s = r*sqrt(1 - V/E), at a large angle
def transformed_integrand(t, eps, b):
    s = b * np.cosh(t)
    r = brentq(lambda q: q * q - eps * q * np.exp(-q) - s * s,
               s, s + 2 * eps, xtol=1e-14)
    v = eps * np.exp(-r) / r
    dv = -v * (1 + 1 / r)
    dg_dr = 0.5 * dv / (1 - v)
    ds_dr = np.sqrt(1 - v) - r * dv / (2 * np.sqrt(1 - v))
    return -2 * b * dg_dr / ds_dr


large_transformed = quad(transformed_integrand, 0, 5, args=(2.0, 1.0),
                         epsabs=1e-10, limit=200)[0]
large_orbit = orbit_angle(lambda r: 2 * np.exp(-r) / r, 1.0)[0]
assert abs(large_transformed - large_orbit) < 1e-7

# --- Example inputs
Z1, Z2 = 18, 14
M1, M2 = 39.95, 28.085            # atomic mass units
E0, b = 5000.0, 0.08              # laboratory energy, impact parameter
E = E0 * M2 / (M1 + M2)
bohr = sc.physical_constants['Bohr radius'][0] * 1e9
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # eV nm
zbl_c = np.array([0.18175, 0.50986, 0.28022, 0.02817])
zbl_d = np.array([3.19980, 0.94229, 0.40290, 0.20162])
a_zbl = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)


def zbl(r):
    shape = sum(c * np.exp(-d * r / a_zbl) for c, d in zip(zbl_c, zbl_d))
    return Z1 * Z2 * coulomb * shape / r


# --- Yukawa parameters from value and slope of the screening function
terms = zbl_c * np.exp(-zbl_d * b / a_zbl)
a = a_zbl * terms.sum() / (zbl_d * terms).sum()
A = Z1 * Z2 * coulomb * terms.sum() * np.exp(b / a)


def yukawa(r):
    return A * np.exp(-r / a) / r


h = 1e-5
slope_zbl = (zbl(b + h) - zbl(b - h)) / (2 * h)
slope_yuk = (yukawa(b + h) - yukawa(b - h)) / (2 * h)
assert abs(slope_zbl / slope_yuk - 1) < 1e-5
assert abs(zbl(b) / yukawa(b) - 1) < 1e-12

# --- Impulse along the straight path, force by complex-step derivative
beta, eps = b / a, A / (a * E)


def transverse_force(x):
    r = np.hypot(x, b)
    return -yukawa(r + 1e-30j).imag / 1e-30 * b / r


force_integral = 2 * quad(transverse_force, 0, 40 * a, epsabs=1e-11,
                          epsrel=1e-11, limit=200)[0]
line_integral = 2 * quad(lambda x: yukawa(np.hypot(x, b)), 0, 40 * a,
                         epsabs=1e-11, epsrel=1e-11, limit=200)[0]
theta1 = A * k1(beta) / (a * E)
assert abs(line_integral / (2 * A * k0(beta)) - 1) < 1e-8
assert abs(force_integral / (2 * E) / theta1 - 1) < 1e-8
theta2 = -eps**2 * k1(2 * beta)
theta_exact, r_min = orbit_angle(lambda r: yukawa(r) / E, b)
node_shift = abs(orbit_angle(lambda r: yukawa(r) / E, b, 400)[0] - theta_exact)
assert node_shift < 1e-8

# --- Both atoms moved by Newton's law in the laboratory frame
speed = np.sqrt(2 * E0 / M1)      # nm per (u nm^2/eV)^(1/2)


def newton(t, y):
    d = y[0:2] - y[2:4]
    r = np.hypot(*d)
    force = yukawa(r) * (1 / a + 1 / r) * d / r
    return np.concatenate([y[4:8], force / M1, -force / M2])


start = np.array([-40 * a, b, 0, 0, speed, 0, 0, 0])
end = solve_ivp(newton, (0, 90 * a / speed), start, method='DOP853',
                rtol=1e-11, atol=1e-13).y[:, -1]
relative = end[4:6] - end[6:8]
theta_path = np.arctan2(relative[1], relative[0])
psi_path = np.arctan2(end[5], end[4])
recoil_path = 0.5 * M2 * np.sum(end[6:8]**2)
psi_exact = np.arctan2(np.sin(theta_exact), np.cos(theta_exact) + M1 / M2)
gamma = 4 * M1 * M2 / (M1 + M2)**2
recoil = gamma * E0 * np.sin(theta_exact / 2)**2
assert abs(theta_path - theta_exact) < 1e-7
assert abs(psi_path - psi_exact) < 1e-7
assert abs(recoil_path / recoil - 1) < 1e-6
psi1 = A * k1(beta) / (a * E0)
weak = orbit_angle(lambda r: yukawa(r) / (1000 * E), b)[0]
weak_lab = np.arctan2(np.sin(weak), np.cos(weak) + M1 / M2)
assert abs(weak_lab / (psi1 / 1000) - 1) < 1e-3


# --- ZBL potential: sum of K1 terms, checked where angles are small
def zbl_first(energy, distance):
    ranges = a_zbl / zbl_d
    return np.sum(Z1 * Z2 * coulomb * zbl_c * k1(distance / ranges)
                  / (ranges * energy))


zbl_fast = orbit_angle(lambda r: zbl(r) / (100 * E), b)[0]
assert abs(zbl_fast / zbl_first(100 * E, b) - 1) < 3e-3
zbl_exact = orbit_angle(lambda r: zbl(r) / E, b)[0]

# --- Sizes of neglected effects
# hbar/(mu v a) is diffraction alone, for a packet about as wide as a. With the
# spread in b included, the least blur of the angle at this b is about 0.012 rad.
cell = sc.physical_constants['lattice parameter of silicon'][0] * 1e9
bond = cell * np.sqrt(3) / 4
neighbour = zbl_first(E, bond - b)
v_si = np.sqrt(2 * E0 * sc.e / (M1 * sc.atomic_mass))
v_bohr = sc.alpha * sc.c
stopping = (8 * np.pi * coulomb * bohr * Z1**(7 / 6) * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * v_si / v_bohr)
loss = stopping * 8 / cell**3 * bond
mu_si = M1 * M2 / (M1 + M2) * sc.atomic_mass
diffraction = sc.hbar / (mu_si * v_si * a * 1e-9)
T, debye = 300.0, 600.0           # K, Debye temperature is a rough value
bose = quad(lambda x: x / np.expm1(x), 1e-12, debye / T)[0]
u_rms = 1e9 * np.sqrt(3 * sc.hbar**2 / (M2 * sc.atomic_mass * sc.k * debye)
                      * (0.25 + (T / debye)**2 * bose))
theta_near = A * k1((b - u_rms) / a) / (a * E)
theta_far = A * k1((b + u_rms) / a) / (a * E)
impulse_si = force_integral * sc.e / v_si

deg = np.degrees
print(f"Order of remainder, beta=1.5 and 3: {orders[0]:.3f}, {orders[1]:.3f}")
print(f"Large-angle test eps=2 beta=1, orbit integral: {large_orbit:.6f} rad")
print(f"Same angle, transformed integral: {large_transformed:.6f} rad")
print(f"Z1, Z2: {Z1}, {Z2}; masses M1, M2: {M1}, {M2} u")
print(f"Laboratory energy E0: {E0:.0f} eV")
print(f"Centre-of-mass energy E: {E:.1f} eV")
print(f"Impact parameter b: {b:.3f} nm")
print(f"ZBL screening length: {a_zbl:.5f} nm")
print(f"Matched Yukawa range a: {a:.5f} nm")
print(f"Matched Yukawa strength A: {A:.2f} eV nm")
print(f"Bare Coulomb strength Z1 Z2 e^2/(4 pi eps0): {Z1*Z2*coulomb:.2f} eV nm")
print(f"V(b): {yukawa(b):.2f} eV; V(b)/E: {yukawa(b)/E:.5f}")
print(f"beta = b/a: {beta:.4f}; eps = A/(aE): {eps:.4f}")
print(f"K1(beta): {k1(beta):.6f}; K1(2 beta): {k1(2*beta):.6f}")
print(f"Ion speed: {v_si:.4e} m/s")
print(f"Transverse impulse: {impulse_si:.4e} kg m/s")
print(f"Relative momentum mu v: {mu_si*v_si:.4e} kg m/s")
print(f"First-order angle: {theta1:.5f} rad = {deg(theta1):.3f} deg")
print(f"Second-order term: {theta2:.5f} rad")
print(f"Two-term angle: {theta1+theta2:.5f} rad")
print(f"Exact Yukawa angle: {theta_exact:.5f} rad = {deg(theta_exact):.3f} deg")
print(f"Angle from two-particle trajectory: {theta_path:.5f} rad")
print(f"Shift on doubling quadrature nodes: {node_shift:.1e} rad")
print(f"First order minus exact: {100*(theta1/theta_exact-1):.2f} % of exact")
print(f"Two terms minus exact: {100*((theta1+theta2)/theta_exact-1):.2f} %")
print(f"Closest approach: {r_min:.5f} nm")
print(f"Laboratory angle, first order: {psi1:.5f} rad = {deg(psi1):.3f} deg")
print(f"Laboratory angle, exact: {psi_exact:.5f} rad = {deg(psi_exact):.3f} deg")
print(f"Recoil energy, exact angle: {recoil:.2f} eV")
print(f"Recoil energy, first-order angle: {gamma*E0*np.sin(theta1/2)**2:.2f} eV")
print("Scan at same A, a, b: E0 (eV), first, two-term, exact angle (rad)")
for e_lab in (1000.0, 2000.0, 5000.0, 20000.0):
    e_cm = e_lab * M2 / (M1 + M2)
    q = A / (a * e_cm)
    ex = orbit_angle(lambda r: yukawa(r) / e_cm, b)[0]
    one = q * k1(beta)
    print(f"  {e_lab:.0f}  {one:.5f}  {one-q*q*k1(2*beta):.5f}  {ex:.5f}")
print(f"ZBL angle, sum of K1 terms: {zbl_first(E, b):.5f} rad")
print(f"ZBL angle, exact orbit: {zbl_exact:.5f} rad")
print(f"Silicon bond length: {bond:.4f} nm")
print(f"Opposing neighbour at {bond-b:.4f} nm, first order: {neighbour:.5f} rad")
print(f"Electronic loss over one bond length: {loss:.2f} eV")
print(f"Electronic loss / E0: {100*loss/E0:.3f} %")
print(f"Temperature: {T:.0f} K; rough Debye temperature: {debye:.0f} K")
print(f"Thermal rms displacement along one axis: {u_rms:.5f} nm")
print(f"First-order angle at b minus rms: {theta_near:.5f} rad")
print(f"First-order angle at b plus rms: {theta_far:.5f} rad")
print(f"Diffraction without spread in b, hbar/(mu v a): {diffraction:.2e} rad")
print("tests ok")
```

Output:

```
Order of remainder, beta=1.5 and 3: 2.988, 2.971
Large-angle test eps=2 beta=1, orbit integral: 0.800703 rad
Same angle, transformed integral: 0.800703 rad
Z1, Z2: 18, 14; masses M1, M2: 39.95, 28.085 u
Laboratory energy E0: 5000 eV
Centre-of-mass energy E: 2064.0 eV
Impact parameter b: 0.080 nm
ZBL screening length: 0.01240 nm
Matched Yukawa range a: 0.03332 nm
Matched Yukawa strength A: 118.71 eV nm
Bare Coulomb strength Z1 Z2 e^2/(4 pi eps0): 362.87 eV nm
V(b): 134.52 eV; V(b)/E: 0.06517
beta = b/a: 2.4007; eps = A/(aE): 1.7259
K1(beta): 0.083652; K1(2 beta): 0.005047
Ion speed: 1.5541e+05 m/s
Transverse impulse: 6.1443e-22 kg m/s
Relative momentum mu v: 4.2558e-21 kg m/s
First-order angle: 0.14437 rad = 8.272 deg
Second-order term: -0.01503 rad
Two-term angle: 0.12934 rad
Exact Yukawa angle: 0.13091 rad = 7.500 deg
Angle from two-particle trajectory: 0.13091 rad
Shift on doubling quadrature nodes: 5.7e-11 rad
First order minus exact: 10.29 % of exact
Two terms minus exact: -1.20 %
Closest approach: 0.08246 nm
Laboratory angle, first order: 0.05960 rad = 3.415 deg
Laboratory angle, exact: 0.05402 rad = 3.095 deg
Recoil energy, exact angle: 20.74 eV
Recoil energy, first-order angle: 25.22 eV
Scan at same A, a, b: E0 (eV), first, two-term, exact angle (rad)
  1000  0.72187  0.34601  0.48292
  2000  0.36093  0.26697  0.28803
  5000  0.14437  0.12934  0.13091
  20000  0.03609  0.03515  0.03518
ZBL angle, sum of K1 terms: 0.14291 rad
ZBL angle, exact orbit: 0.12922 rad
Silicon bond length: 0.2352 nm
Opposing neighbour at 0.1552 nm, first order: 0.01198 rad
Electronic loss over one bond length: 14.44 eV
Electronic loss / E0: 0.289 %
Temperature: 300 K; rough Debye temperature: 600 K
Thermal rms displacement along one axis: 0.00691 nm
First-order angle at b minus rms: 0.18784 rad
First-order angle at b plus rms: 0.11154 rad
Diffraction without spread in b, hbar/(mu v a): 7.44e-04 rad
tests ok
```
